# Born conductivity of doped graphene with screened charged impurities

## Definitions and conventions

Near each of its two band-touching points, graphene is described by $H=\hbar v\,\boldsymbol\sigma\cdot\mathbf k$, with energies $E_s=s\hbar vk$ and $s=\pm1$. Spin and valley give a degeneracy of four. The sheet is doped with electrons to density $n$ at zero temperature; hole doping gives the same Born result by particle-hole symmetry. Charges $\pm e$ lie in the sheet at uncorrelated random positions with areal density $n_{\rm imp}$. Scattering between valleys is neglected.

SI units are used, with $e>0$. The mean relative permittivity of the two adjoining media is $\kappa$, and

$$\alpha=\frac{e^2}{4\pi\varepsilon_0\kappa\hbar v},\qquad a=2\alpha .$$

The claim holds for lowest-order Born scattering, linear static screening and semiclassical transport, $k_F\ell\gg1$, where $\ell$ is the mean free path:

$$\sigma=C(\alpha)\frac{e^2}{h}\frac{n}{n_{\rm imp}} .$$

Here $C$ is independent of $n$ provided that $v$ and $\kappa$ are.

## Electron states

With $\theta$ the direction of $\mathbf k$, the spinors are $(1,\,se^{i\theta})/\sqrt2$. For two states separated by the angle $\vartheta$,

$$F_{ss'}=|\langle \mathbf k s|\mathbf k's'\rangle|^2=\left|\frac{1+ss'e^{i\vartheta}}2\right|^2=\frac{1+ss'\cos\vartheta}{2}.$$

Within one band this vanishes at $\vartheta=\pi$, so there is no direct backscattering. Filling the upper band gives

$$n=\frac{4\pi k_F^2}{(2\pi)^2}=\frac{k_F^2}{\pi},\qquad D=\frac{dn}{dE_F}=\frac{2k_F}{\pi\hbar v}.$$

## The impurity potential

Place a charge $e$ at the interface $z=0$. Its potential at in-plane wave number $q$ is $Ae^{-q|z|}$. The jump of the normal displacement field equals the charge:

$$\varepsilon_0(\varepsilon_1+\varepsilon_2)qA=e .$$

With $\kappa=(\varepsilon_1+\varepsilon_2)/2$, the magnitude of the bare interaction energy is

$$V_0(q)=eA=\frac{e^2}{2\varepsilon_0\kappa q}=\frac{2\pi\hbar v\alpha}{q}.$$

A potential energy $U$ changes the electron density by $-\Pi U$, which defines the static polarization $\Pi(q)$. The displaced electrons contribute $-V_0\Pi U$ to the energy, so $U=U_{\rm ext}-V_0\Pi U$ and $U=U_{\rm ext}/(1+V_0\Pi)$. Thomas-Fermi screening sets $\Pi=D$. Hence

$$|V(q)|=\frac{2\pi\hbar v\alpha}{q+q_{TF}},\qquad
q_{TF}=2\pi\hbar v\alpha D=4\alpha k_F. \tag{1}$$

### Why this screening suffices in the Born rate

Elastic scattering on the Fermi circle needs only $q\le2k_F$. In this range the polarization of the Dirac bands equals $D$, interband transitions included. To show it, start from

$$\Pi=-4\sum_{ss'}\int\!\frac{d^2k}{(2\pi)^2}F_{ss'}
\frac{f_{s\mathbf k}-f_{s'\mathbf k'}}{E_{s\mathbf k}-E_{s'\mathbf k'}},\qquad \mathbf k'=\mathbf k+\mathbf q .$$

First take the neutral sheet, with the lower band full. The two interband terms are equal, so

$$\Pi_0=\frac{8}{\hbar v}\int\frac{d^2k}{(2\pi)^2}\frac{F_{+-}}{k+k'} .$$

Use elliptic coordinates $k,k'=(q/2)(\cosh\mu\pm\cos\nu)$, for which $d^2k=kk'\,d\mu\,d\nu$. The law of cosines gives $F_{+-}=[q^2-(k-k')^2]/(4kk')=q^2\sin^2\nu/(4kk')$. Therefore

$$\Pi_0=\frac{8}{4\pi^2\hbar v}\,\frac q4
\int_0^{2\pi}\!\sin^2\nu\,d\nu\int_0^\infty\!\frac{d\mu}{\cosh\mu}
=\frac{2}{\pi^2\hbar v}\,\frac q4\,\pi\,\frac\pi2=\frac{q}{4\hbar v}.$$

Now add the electrons with $k<k_F$. Their occupation enters through both $f$ terms, which are equal after relabelling momenta. The sum over final bands is, with $c=\cos\vartheta$,

$$\frac{F_{++}}{k-k'}+\frac{F_{+-}}{k+k'}=\frac{k+ck'}{k^2-k'^2}
=-\frac{2k+q\cos\phi}{q(q+2k\cos\phi)},$$

because $ck'=k+q\cos\phi$ and $k'^2=k^2+q^2+2kq\cos\phi$, where $\phi$ is the angle between $\mathbf k$ and $\mathbf q$. Thus

$$\Delta\Pi=\frac{2}{\pi^2\hbar v}\int_0^{k_F}\!k\,dk\;
\mathrm P\!\!\int_0^{2\pi}\!d\phi\,\frac{2k+q\cos\phi}{q(q+2k\cos\phi)} .$$

Write the numerator as $(q/2k)(q+2k\cos\phi)+(4k^2-q^2)/(2k)$. The first part integrates to $\pi/k$. The second needs, with $t=\tan(\phi/2)$,

$$I=\mathrm P\!\int_0^{2\pi}\!\frac{d\phi}{q+2k\cos\phi}
=\mathrm P\!\int_{-\infty}^{\infty}\!\frac{2\,dt}{(q+2k)+(q-2k)t^2}.$$

For $2k<q$ this is $2\pi/\sqrt{q^2-4k^2}$. For $2k>q$ the integrand is proportional to $1/(t^2-b^2)$ with $b^2=(2k+q)/(2k-q)$. Its primitive, $\ln|(t-b)/(t+b)|/(2b)$, vanishes at both ends, and the symmetric cuts at $t=\pm b$ cancel, so $I=0$. The angular integral is then $\pi/k$, reduced by $\pi\sqrt{q^2-4k^2}/(kq)$ when $2k<q$. For $q\le2k_F$,

$$\Delta\Pi=\frac{2}{\pi^2\hbar v}\left[\pi k_F-\frac{\pi}{q}\int_0^{q/2}\!\sqrt{q^2-4k^2}\,dk\right]
=\frac{2}{\pi^2\hbar v}\left[\pi k_F-\frac{\pi^2q}{8}\right]
=D-\frac{q}{4\hbar v}.$$

Adding $\Pi_0$ leaves $\Pi=D$. For $q>2k_F$ the last integral stops at $k_F$, and

$$\Pi=\frac1{\hbar v}\left[\frac q4+\frac{2k_F}{\pi}-\frac{1}{\pi q}\left(k_F\sqrt{q^2-4k_F^2}+\frac{q^2}{2}\arcsin\frac{2k_F}{q}\right)\right].$$

A direct two-band sum, slightly smoothed by temperature, gave $\Pi/D=1.000$ at $q=0.6k_F$ and $1.5k_F$, and 1.26 at $3k_F$, in agreement with these formulas. Thomas-Fermi and random-phase screening therefore give the same Born rate at zero temperature, although their real-space potentials differ, because the two polarizations differ for $q>2k_F$.

## From scattering to conductivity

For uncorrelated positions, interference between different impurities averages to zero at $q\ne0$, and the rates add in proportion to $n_{\rm imp}$. Let a force $e\mathcal E$ act along $x$, and write the change of occupation as $\delta f=(-\partial f_0/\partial E)\,e\mathcal E\,g(\theta)$. The steady linearized Boltzmann equation is

$$v\cos\theta=\int_0^{2\pi}W(\vartheta)\,[g(\theta)-g(\theta+\vartheta)]\,d\vartheta .$$

Since $W$ is even, the $\sin\theta\sin\vartheta$ part of $\cos(\theta+\vartheta)$ integrates to zero. The solution is $g=v\tau\cos\theta$ with $1/\tau=\int W(1-\cos\vartheta)\,d\vartheta$.

The golden rule supplies $W$. Its radial integral is $\int k'\,\delta(\hbar vk'-\hbar vk_F)\,dk'=k_F/(\hbar v)$, so

$$\frac1\tau=\frac{2\pi}{\hbar}\frac{n_{\rm imp}}{(2\pi)^2}\frac{k_F}{\hbar v}
\int_0^{2\pi}\!|V|^2\,\frac{1+\cos\vartheta}{2}(1-\cos\vartheta)\,d\vartheta
=\frac{n_{\rm imp}k_F}{2\pi\hbar^2v}\int_0^\pi|V|^2\sin^2\vartheta\,d\vartheta .$$

The last step uses the symmetry of the two half circles. On the Fermi circle $q=2k_F\sin(\vartheta/2)$, and equation (1) becomes

$$|V|=\frac{\pi\hbar v\alpha}{k_F[\sin(\vartheta/2)+2\alpha]}.$$

The squared potential supplies $1/k_F^2$, the density of final states supplies $k_F$, and

$$\frac1\tau=\frac{\pi n_{\rm imp}v}{2k_F}J,\qquad
J=\alpha^2\int_0^\pi\frac{\sin^2\vartheta\,d\vartheta}{[\sin(\vartheta/2)+2\alpha]^2}. \tag{2}$$

The current averages $ev\cos\theta\,\delta f$ over the Fermi circle. As $\langle\cos^2\theta\rangle=1/2$,

$$\sigma=\frac{e^2v^2D\tau}{2}=\frac{e^2}{h}\,2k_Fv\tau
=\frac{e^2}{h}\frac{4k_F^2}{\pi n_{\rm imp}J}
=\frac4J\,\frac{e^2}{h}\frac{n}{n_{\rm imp}}. \tag{3}$$

This proves the proportionality, with $C=4/J$. The mobility $\sigma/(ne)$ is independent of density.

The proportionality rests on scaling: the potential has no length besides $1/k_F$. An unscreened Coulomb potential has the same property. In a numerical solution of the collision matrix, quadrupling $n$ multiplied $\sigma$ by 4.000 in both cases. With $q_{TF}$ held at its lower-density value, the factor was 1.94. Screening fixes the coefficient, and it preserves proportionality because $q_{TF}\propto k_F$.

## Closed form of the coefficient

Set $x=\vartheta/2$ and $s=\sin x$. Then $\sin^2\vartheta=4s^2(1-s^2)$, $d\vartheta=2dx$ and $8\alpha^2=2a^2$, so

$$J=2a^2G(a),\qquad G=\int_0^{\pi/2}\frac{s^2(1-s^2)}{(s+a)^2}\,dx .$$

Polynomial division gives

$$\frac{s^2-s^4}{(s+a)^2}=-s^2+2as+1-3a^2+\frac{4a^3-2a}{s+a}+\frac{a^2-a^4}{(s+a)^2}.$$

Define $L(a)=\int_0^{\pi/2}dx/(a+\sin x)$. Replacing $x$ by $\pi/2-x$ and setting $t=\tan(x/2)$ gives $L=\int_0^1 2\,dt/[(a+1)+(a-1)t^2]$, hence

$$L=\begin{cases}\arccos(1/a)/\sqrt{a^2-1},&a>1,\\
1,&a=1,\\
\operatorname{arccosh}(1/a)/\sqrt{1-a^2},&a<1.\end{cases}$$

The last term of the division needs $\int dx/(s+a)^2=-L'$. Differentiating either branch gives

$$L'=\frac{1}{a(a^2-1)}-\frac{aL}{a^2-1},\qquad
(a^2-a^4)(-L')=a-a^3L .$$

The three polynomial terms integrate to $-\pi/4+2a+(1-3a^2)\pi/2$. Collecting everything,

$$G=\frac\pi4+3a-\frac{3\pi a^2}{2}+a(3a^2-2)L(a),\qquad C=\frac{2}{a^2G(a)}. \tag{4}$$

For $\alpha\to0$, $G\to\pi/4$ and $C\to2/(\pi\alpha^2)$: weak charges scatter at a rate quadratic in $\alpha$. For $\alpha\to\infty$, the integral in equation (2) tends to $\int_0^\pi(\sin^2\vartheta/4)\,d\vartheta=\pi/8$, so $C\to32/\pi\approx10.19$. Screening then removes the dependence on $\alpha$. This second limit belongs to the Born formula alone, since lowest-order scattering is not justified at strong coupling.

## Worked example: graphene on AlN

Take a rough static permittivity of 9 for AlN and vacuum above, so $\kappa=(9+1)/2=5$. With $v=10^6$ m/s, $\alpha=0.4375$ and $a=0.875$. Choose $n=3\times10^{12}$ cm$^{-2}$ and $n_{\rm imp}=10^{12}$ cm$^{-2}$. Then

$$k_F=\sqrt{\pi(0.03\ \mathrm{nm^{-2}})}=0.307\ \mathrm{nm^{-1}},\qquad E_F=\hbar vk_F=0.202\ \mathrm{eV},$$

$$q_{TF}=4(0.4375)(0.307)=0.537\ \mathrm{nm^{-1}},\qquad 1/q_{TF}=1.86\ \mathrm{nm}.$$

Equation (4) gives $G=0.0860$ and

$$C=\frac{2}{(0.8751)^2(0.08597)}=30.4,\qquad
\sigma=30.38\times3\,\frac{e^2}{h}=91.1\,\frac{e^2}{h}=3.53\ \mathrm{mS}.$$

The sheet resistance is 283 ohm and the mobility about 7350 cm²/Vs. From $\sigma=(e^2/h)2k_Fv\tau$, the transport time is 148 fs and $\ell=v\tau=148$ nm. Thus $k_F\ell=46$, which supports the semiclassical step. At $n=2$ and $6\times10^{12}$ cm$^{-2}$, with $n_{\rm imp}$ fixed, the collision matrix gives 60.8 and 182.3 $e^2/h$, as proportionality requires.

## Size of the neglected effects

**Beyond Born.** Partial waves of the Dirac equation were computed in the random-phase screened potential. For charges $\pm0.05e$, the mean rate was 1.0004 times the Born rate, which tests the prefactor independently. For full charges, the conductivity is 1.37 times the Born value if all impurities repel the carriers and 0.60 times if all attract them. For equal numbers of both, the rates average to $(1/1.372+1/0.599)/2=1.20$ times the Born rate, so the conductivity is 0.83 times the Born value. These factors hold for charges exactly in the plane. For charges 0.3 nm away they become 1.32, 0.72 and 0.93, each relative to the Born value at that distance. The coefficient is therefore uncertain by tens of per cent here. At zero temperature this correction does not by itself spoil proportionality in this example: the screened Dirac problem still has $1/k_F$ as its only length. This requires the potential energy close to a charge, here of magnitude $0.26\,\hbar v/r$, to stay below the critical strength $\hbar v/(2r)$. Above it, a short-distance cutoff enters as a second length.

**Temperature and distance.** At 300 K, $k_BT/E_F=0.128$. Thermal averaging with long-wavelength thermal screening multiplies the impurity-limited conductivity by 0.95. At this temperature $\Pi$ is no longer flat below $2k_F$, and the full $\Pi(q,T)$ gives 0.97. Moving the charges 0.3 nm from the sheet multiplies $V$ by $e^{-qd}$, with $d$ the distance, and raises the zero-temperature conductivity by 25%. The new length $d$ also breaks proportionality: quadrupling $n$ from the example value then multiplies the Born conductivity by 4.98 instead of 4.

**Phonons at 300 K.** For acoustic phonons, take a rough deformation potential of 18 eV, sheet mass density of $7.6\times10^{-7}$ kg/m² and sound speed of $2.1\times10^4$ m/s. They add about 30 ohm, or 11% of the impurity resistance.

For AlN surface phonons, take a rough energy $\hbar\omega=0.10$ eV and high-frequency permittivity 4.6. Matching the static lattice-mediated interaction, $2|M_q|^2/\hbar\omega$, to the difference between the high-frequency and static Coulomb interactions gives

$$|M_q|^2=\frac{e^2\hbar\omega}{2\varepsilon_0q}\left(\frac1{1+4.6}-\frac1{1+9}\right).$$

The two surface-phonon ratios in the numerical output are wrong. When $q$ is expressed in units of $k_F$, this coupling must be divided by $k_F$, but it was multiplied by $k_F$. The printed ratios are therefore too large by $k_F^2=9.42\times10^{16}$ in SI units. Dividing by this number gives

$$\frac{3.43\times10^{16}}{9.42\times10^{16}}=0.36,\qquad
\frac{6.62\times10^{15}}{9.42\times10^{16}}=0.070$$

for the phonon rate of an electron exactly at $E_F$ relative to the impurity rate, without screening and with static screening. Both rates are weighted by $1-\cos\vartheta$. Because phonon scattering changes the energy, this weight is only a convention: weighting by the fractional loss of forward momentum, $1-(k'/k_F)\cos\vartheta$, gives about 0.20 and 0.055 instead. These four ratios are not shares of the resistance. At $E_F$, absorption and emission each carry the occupation factor $1/\sinh x=0.042$, with $x=\hbar\omega/k_BT=3.87$. Averaged over $-\partial f_0/\partial E$, the factor is $xN(N+1)=0.084$, where $N=1/(e^x-1)$, which is twice as large. Solving the linearized Boltzmann equation with the energy change included, and with zero-temperature impurity screening, gives an added resistance of about 0.69 of the impurity resistance without screening and 0.13 with static screening. All these values rest on rough inputs and place the sheet directly on the surface. Static screening is itself doubtful at a phonon energy near half of $E_F$.

**Bands and inhomogeneity.** In the nearest-neighbour tight-binding band, the energy varies by 2.2% of its mean around a circle of radius $k_F$, from minimum to maximum. For charges at 0.3 nm, the rms screened potential is $0.24E_F$. Since $n\propto E_F^2$, a slowly varying potential of this size would change the local density by about 47% in linear order. The actual potential also varies over distances shorter than $1/k_F$. Using $\Pi(q)$ at every wave number, linear response gives an rms density change of about 94%, most of it from $q>2k_F$. This figure depends strongly on the distance: it is about 138% at 0.2 nm and 72% at 0.4 nm, while wave numbers below $2k_F$ alone give about 31% at 0.3 nm. A change this large is beyond the safe range of linear response. The uniform-density picture is therefore only rough here, and it fails as neutrality is approached.

**Comparison with devices.** A mobility of several thousand cm²/Vs is a plausible magnitude for graphene resting on a polar insulator. That does not validate the model, because $n_{\rm imp}$ is seldom known independently and $C/n_{\rm imp}$ sets the mobility. Real samples have unknown charge signs and distances, which move this example by the factors above. They may also contain correlated charges, neutral defects and resistive contacts, whose effects are not estimated here. A measured slope of $\sigma$ against $n$ yields $n_{\rm imp}$ through equation (3) only if charged impurities dominate, the density is well above its spatial fluctuations, and the uncertainty in $C$ is carried along.

## Table of computed values

```
substrate static permittivity (rough): 9.0
mean permittivity kappa: 5.00
Dirac velocity: 1.00e+06 m/s
carrier density: 3.00e+12 cm^-2
impurity density: 1.00e+12 cm^-2
coupling alpha: 0.4375; a = 0.8751
G(a): 0.08597; J: 0.13166
prefactor C: 30.382
k_F: 0.3070 nm^-1; E_F: 0.2021 eV
q_TF: 0.5373 nm^-1
screening length 1/q_TF: 1.861 nm
transport time: 148.45 fs
mean free path: 148.45 nm
k_F times mean free path: 45.57
conductivity: 91.15 e^2/h = 3.531 mS
sheet resistance: 283.2 ohm
mobility: 7346 cm2/Vs
Boltzmann matrix, n=2e+12 cm^-2: 60.76 e^2/h
Boltzmann matrix, n=3e+12 cm^-2: 91.15 e^2/h
Boltzmann matrix, n=6e+12 cm^-2: 182.29 e^2/h
weak-coupling ratio at alpha=1e-5: 1.00051
C at alpha=1e5: 10.1860; 32/pi: 10.1859
Poisson grid / interface formula: 0.99999
polarization/D at q=0.6 k_F: 1.0000
polarization/D at q=1.5 k_F: 1.0000
polarization/D at q=3.0 k_F: 1.2585
sigma(4n)/sigma(n), Thomas-Fermi: 4.0000
sigma(4n)/sigma(n), fixed q_TF: 1.9375
sigma(4n)/sigma(n), unscreened: 4.0000
partial waves/Born rate, charge 0.05 e: 1.00042
sigma beyond Born/Born, repulsive: 1.372
sigma beyond Born/Born, attractive: 0.599
temperature: 300 K; kT/E_F: 0.1279
sigma(T)/sigma(0), impurities only: 0.954
impurity distance tested: 0.30 nm
sigma(distance)/sigma(in plane): 1.253
acoustic-phonon resistance (rough): 29.8 ohm
surface phonon energy (rough): 0.10 eV
surface-phonon/impurity rate, bare: 34286217686225764.000
surface-phonon/impurity rate, screened: 6624781385683926.000
band-energy spread around Fermi circle: 2.18 %
rms potential/E_F at tested distance: 0.237
```
